# Mean-field exchange enhancement of graphene's A1' and E2g phonon couplings: a program that tests the result

```python
# Graphene pi-band Hartree-Fock: exchange renormalisation of phonon vertices.
# H=[[0,D],[D^+,0]], D = h + (1/2) V o U, U = polar factor of D, D_k = eps_k U_k.
# Ladder: dD = dh + dV o U/2 + V o dU/2,
#         dU_kk' = (dD_kk' - U_k U_k' conj(dD_k'k))/(eps_k+eps_k').
# Under test: site-local kernels do not touch the A1' (K) vertex G_K; for V -> a e2/r,
# alpha = a e2/(hbar v), log slopes are alpha/2 (G_K), alpha/4 (E2g vertex G_G and v);
# resummed dlnG_K/dlnv = 2 + alpha ln2; short-range V gives no log; eps_RPA = 1+pi alpha0/2.
# Hopping t - tp*(l-d); V = a e2/sqrt(r^2+r0^2); N x N grid shifted by s=K/N; read at p=s.
# D_K^2 = |G_K|^2/2, D_G^2 = |G_G|^2/4 per displacement u of each atom. Units eV, Angstrom.
import numpy as np
from numpy.fft import fft2, ifft2
from scipy import constants as C
from scipy.special import erfc, ellipkm1
from scipy.integrate import quad

e2 = C.e/(4*np.pi*C.epsilon_0)*1e10
t, d, tp, r0, frac, omega = 2.7, 1.42, 4.5, 1.3, 0.2, 0.2
alat = np.sqrt(3)*d
a1, a2 = alat*np.array([1., 0.]), alat*np.array([.5, np.sqrt(3)/2])
tau = (a1+a2)/3
K = np.array([4*np.pi/(3*alat), 0.])
hv0 = 1.5*t*d
alpha0 = e2/hv0
cells = [(0, 0), (-1, 0), (0, -1)]
Ls = [c[0]*a1+c[1]*a2 for c in cells]
pol = {'K': (sum((L+tau)/d*np.exp(-1j*K@L) for L in Ls)*2/3,
             -sum((L+tau)/d*np.exp(-2j*K@L) for L in Ls)*2/3),
       'G': (np.array([1., 0j]), np.array([-1., 0j]))}
V = lambda r, a: a*e2/np.sqrt(r*r+r0*r0)
dV = lambda r, a: -a*e2*r/(r*r+r0*r0)**1.5
conv = lambda W, F: ifft2(W*fft2(F))

def min_image(N, off):
    l1, l2 = np.meshgrid(np.arange(N), np.arange(N), indexing='ij')
    best, vec = np.full((N, N), 1e30), np.zeros((N, N, 2))
    for n1 in (0, 1):
        for n2 in (0, 1):
            x = (l1-n1*N)[..., None]*a1+(l2-n2*N)[..., None]*a2+off
            q = (x*x).sum(-1)
            m = q < best-1e-7
            best[m], vec[m] = q[m], x[m]
    return vec, np.sqrt(best), l1, l2

def setup(N):
    rv, r, l1, l2 = min_image(N, tau)
    T = np.zeros((N, N), complex)
    for c, L in zip(cells, Ls):
        T[c[0] % N, c[1] % N] = np.exp(1j*K@L/N)
    return dict(N=N, rv=rv, r=r, T=T, phK=np.exp(2j*np.pi*((2*l1+l2) % 3)/3),
                D0=-t*N*N*ifft2(T), iK=(2*N//3, N//3))

def shift(g, F, mode):
    return np.roll(F, (-g['iK'][0], -g['iK'][1]), (0, 1)) if mode == 'K' else F

def stretch(g, mode):
    eA, eB = pol[mode]
    ph = g['phK'] if mode == 'K' else 1.0
    return ((g['rv']@eB)*ph-g['rv']@eA)/g['r'], ph

def hop_source(g, mode):
    w, ph = stretch(g, mode)
    f = 0.5*tp*g['N']**2
    return f*ifft2(w*g['T']), f*ifft2(w.conj()*ph*g['T'])

def dV_source(g, mode, D, a):
    w = stretch(g, mode)[0]*dV(g['r'], a)
    U = D/abs(D)
    return conv(w/4, U), conv(w.conj()/4, shift(g, U, mode))

def scf(g, W):
    D = g['D0']
    for _ in range(300):
        Dn = g['D0']+0.5*conv(W, D/abs(D))
        err, D = abs(Dn-D).max(), Dn
        if err < 1e-11:
            return D
    raise AssertionError('SCF not converged')

def kernel(g, D, mode):
    U = D/abs(D)
    return U*shift(g, U, mode), abs(D)+shift(g, abs(D), mode)

def ladder(g, W, D, mode, src, tol=1e-8):
    UU, den = kernel(g, D, mode)
    Gp, Gm, old = src[0], src[1], 1.0
    for _ in range(300):
        Np = src[0]+0.5*conv(W, (Gp-UU*Gm.conj())/den)
        Gm = src[1]+0.5*conv(W, (Gm-UU*Gp.conj())/den)
        err, Gp = np.linalg.norm(Np-Gp)/g['N'], Np
        rate, old = err/old, err
        if err < tol:
            return Gp, Gm, rate
    raise AssertionError('ladder not converged')

vertex = lambda G, mode: G[0] if mode == 'K' else G[0]+G[1]

# ---- dense real-space Hartree-Fock with displaced atoms
Ns = 6
gs = setup(Ns)
rAA, lenAA, l1, l2 = min_image(Ns, np.zeros(2))
l1, l2, n = l1.ravel(), l2.ravel(), Ns*Ns
dif = ((l1[None]-l1[:, None]) % Ns, (l2[None]-l2[:, None]) % Ns)
phR = gs['phK'].ravel()

def real_model(mode, u, moveV):
    ph = phR[:, None] if mode == 'K' else np.ones((n, 1))
    uA, uB = u*(ph*pol[mode][0]).real, u*(ph*pol[mode][1]).real
    dist = lambda rv, x, y: np.linalg.norm(rv[dif]+y[None]-x[:, None], axis=-1)
    hAB = -(t-tp*(dist(gs['rv'], uA, uB)-d))*gs['T'][dif]
    c = 1.0 if moveV else 0.0
    WAB = V(dist(gs['rv'], c*uA, c*uB), frac)
    W = np.block([[V(dist(rAA, c*uA, c*uA), frac), WAB],
                  [WAB.T, V(dist(rAA, c*uB, c*uB), frac)]])
    Z = np.zeros((n, n))
    return np.block([[Z, hAB], [hAB.conj().T, Z]]), (W+W.T)/2

def density(H):
    c = np.linalg.eigh(H)[1][:, :n]
    return c@c.conj().T

def real_scf(H0, W, local=False):
    rho = density(H0)
    X = np.diag(np.diag(W)) if local else W
    for _ in range(400):
        H = H0-X*rho+np.diag(W@(2*np.diag(rho).real-1))
        new = density(H)
        err = abs(new-rho).max()
        rho = rho+0.8*(new-rho)
        if err < 1e-12:
            return H, rho
    raise AssertionError('real-space SCF not converged')

print(f"t = {t} eV, d = {d} A, tp = {tp} eV/A, r0 = {r0} A")
print(f"fraction a = {frac}, erfc omega = {omega} 1/A, e2 = {e2:.4f} eV A")
print(f"hbar v0 = {hv0:.4f} eV A = v0 {hv0*C.e*1e-10/C.hbar:.4e} m/s")
print(f"alpha0 = e2/hbar v0 = {alpha0:.4f}, a*alpha0 = {frac*alpha0:.4f}")
print(f"V(0) = {V(0., frac):.4f} eV, V(d) = {V(d, frac):.4f} eV")
F = np.exp(2j*np.pi*(np.outer(l1, l1)+np.outer(l2, l2))/Ns)/Ns
Ws = V(gs['r'], frac)
Ds = scf(gs, Ws)
u = 1e-4
for mode in 'KG':
    q = gs['iK'] if mode == 'K' else (0, 0)
    row = ((l1+q[0]) % Ns)*Ns+(l2+q[1]) % Ns
    for moveV in (False, True):
        Hs = [real_scf(*real_model(mode, x, moveV))[0][:n, n:] for x in (u, -u)]
        fd = (F.conj().T@(Hs[0]-Hs[1])@F)[row, np.arange(n)]/(2*u)
        src = hop_source(gs, mode)
        if moveV:
            src = [x+y for x, y in zip(src, dV_source(gs, mode, Ds, frac))]
        lr = vertex(ladder(gs, Ws, Ds, mode, src, 1e-11), mode).ravel()
        err = abs(fd-lr).max()/abs(lr).max()
        assert err < 1e-4
        print(f"N=6 mode {mode} dV={moveV}: ladder vs frozen phonon rel. err {err:.1e}")
charge = lambda rho: abs(2*np.diag(rho).real-1).max()
H0, W = real_model('K', 0.02, True)
Hl, rl = real_scf(H0, W, local=True)
spread = np.ptp(np.diag(Hl).real)
onsite = np.diag(np.concatenate([0.1*phR.real, np.zeros(n)]))
c_site = charge(real_scf(real_model('K', 0., False)[0]+onsite, W, local=True)[1])
h2 = (-0.2*(abs(lenAA-alat) < 1e-6)*np.exp(1j*(rAA@K)/Ns))[dif]
H2 = np.kron(np.eye(2), h2)
noise = np.random.default_rng(1).uniform(0.9, 1.1, (2*n, 2*n))
Hr = H0*(noise+noise.T)/2
c_rand, c_rand2, c_sym = [charge(density(x)) for x in (Hr, Hr+H2, H0+H2)]
assert charge(rl) < 1e-10 and spread < 1e-9 and c_site > 1e-3
assert c_rand < 1e-10 and c_rand2 > 1e-5 and c_sym < 1e-10
print(f"local kernel, A1' u=0.02 A: max|n-1| = {charge(rl):.1e}, potential spread {spread:.1e} eV")
print(f"local kernel, 0.1 eV site potential at K: max|n-1| = {c_site:.4f}")
print(f"random bonds: max|n-1| = {c_rand:.1e}; plus t2=0.2 eV: {c_rand2:.1e}")
print(f"A1' plus t2=0.2 eV: max|n-1| = {c_sym:.1e}")

# ---- first order in V (a=1): slopes in ln N from lattice sums
first = []
for N in (240, 480, 960):
    g = setup(N)
    D0, iK, vals = g['D0'], g['iK'], []
    Wl = V(g['r'], 1.0)
    Wc = Wl*erfc(omega*g['r'])
    for mode in 'KG':
        Gp, Gm = hop_source(g, mode)
        UU, den = kernel(g, D0, mode)
        dU = (Gp-UU*Gm.conj())/den
        vals += [(0.5*conv(X, dU)[iK]/Gp[iK]).real for X in (Wl, Wc)]
        if mode == 'K':
            vals.append((dV_source(g, mode, D0, 1.0)[0][iK]/Gp[iK]).real)
            bareK, UUK, mass = abs(Gp[iK]), UU[iK], abs((dU*abs(D0)/Gp)[iK])
        else:
            bareG, ratio = 2*abs(Gp[iK]), Gp[iK]/D0[iK]
    vals += [(0.5*conv(X, D0/abs(D0))[iK]/D0[iK]).real for X in (Wl, Wc)]
    first.append(vals)
first = np.array(first)
sl = np.diff(first, axis=0)/np.log(2)
sl = (2*sl[1]-sl[0])/alpha0          # Richardson step removes the 1/N term
assert abs(bareK/(3*tp)-1) < 1e-2 and abs(bareG/(3*tp)-1) < 1e-2
assert abs(UUK+1) < 1e-2 and abs(mass-1) < 1e-2 and abs(ratio.real/abs(ratio)) < 1e-2
assert abs(sl[0]/0.5-1) < 0.02 and abs(sl[3]/0.25-1) < 0.02 and abs(sl[5]/0.25-1) < 0.02
assert max(abs(sl[[1, 2, 4, 6]])) < 0.01
print(f"N=960 bare |G_K| = {bareK:.3f}, |G_G| = {bareG:.3f}, 3tp = {3*tp:.3f} eV/A")
print(f"bare D_K^2 = {(3*tp)**2/2:.2f}, D_G^2 = {(3*tp)**2/4:.2f} eV^2/A^2")
print(f"N=960 Re U_k U_k+K = {UUK.real:.5f}, |eps dU/dD| at K = {mass:.5f}")
print(f"slope/alpha, 1/r tail: G_K {sl[0]:.4f}, G_G {sl[3]:.4f}, v {sl[5]:.4f}")
print(f"slope/alpha, erfc cut: G_K {sl[1]:.4f}, G_G {sl[4]:.4f}, v {sl[6]:.4f}")
print(f"slope/alpha, dV source at K: {sl[2]:.4f}; its size at a=1: {first[2, 2]:.4f} of bare")

# ---- continuum mass ladder with running velocity, l = ln(Lambda/p)
wker = lambda x: 2/np.pi*ellipkm1(-np.expm1(-2*np.abs(x)))*np.exp(-np.maximum(x, 0))
h, npt, al_uv = 0.1, 400, 0.2
xg, wg = np.polynomial.legendre.leggauss(12)
offs = np.arange(-npt, npt+1)
wt = wker(offs[:, None]*h+xg*h/2)@wg*h/2
wt[npt] = quad(wker, -h/2, 0)[0]+quad(wker, 0, h/2)[0]
ell = (np.arange(npt)+.5)*h
vrun = 1+al_uv*ell/4
idx = np.arange(npt)
Wm = wt[idx[None]-idx[:, None]+npt]
gam = np.linalg.solve(np.eye(npt)-0.5*Wm*(al_uv/vrun)[None], np.ones(npt))
i = 200
expo = np.log(gam[i+1]/gam[i-1])/np.log(vrun[i+1]/vrun[i-1])
al = al_uv/vrun[i]
const = (wt-h*(offs < 0)-h/2*(offs == 0)).sum()
assert abs(const-2*np.log(2)) < 1e-6 and abs(expo-2-al*np.log(2)) < al**2
print(f"kernel constant = {const:.6f}, 2 ln2 = {2*np.log(2):.6f}")
print(f"continuum alpha(UV) = {al_uv}, l = {ell[i]:.2f}: v/v0 = {vrun[i]:.4f}, G/G0 = {gam[i]:.4f}")
print(f"local alpha = {al:.4f}, exponent = {expo:.4f}, 2+alpha ln2 = {2+al*np.log(2):.4f}")

# ---- static polarisation of the Dirac cone (q = v = 1, degeneracy 4)
xg, wg = np.polynomial.legendre.leggauss(300)
x, wx, th, wth = (xg+1)/2, wg/2, (xg+1)*np.pi/2, wg*np.pi/2
def radial(k):
    k = k[:, None]
    kq = np.sqrt(k*k+1+2*k*np.cos(th))
    return 2*(k*(1-(k+np.cos(th))/kq)/(k+kq))@wth
Pi = 4/(2*np.pi)**2*(wx@radial(x)+wx@(radial(1/x)/x**2))
assert abs(Pi-0.25) < 2.5e-4
epsR = 1+2*np.pi*alpha0*Pi
print(f"Pi hbar v/q = {Pi:.5f}, eps_RPA = {epsR:.3f}, 1/eps_RPA = {1/epsR:.4f}")

# ---- worked example: self-consistent vertices at p = s, where the mesh is coarse:
# with the 1/r tail, much finer meshes at the same p leave v within 0.2% but raise G_K
# by 10-12% and D_K^2 by 21-25%; the exponent for N 120->240 falls from 2.42 to about 2.31.
res = {}
for label, Nlist in (('1/r', (60, 120, 240)), ('erfc', (120, 240))):
    for N in Nlist:
        g = setup(N)
        iK = g['iK']
        W = V(g['r'], frac)*(erfc(omega*g['r']) if label == 'erfc' else 1)
        D = scf(g, W)
        out = [abs(D[iK]/g['D0'][iK])]
        for mode in 'KG':
            src = hop_source(g, mode)
            G = ladder(g, W, D, mode, src)
            out += [abs(vertex(G, mode)[iK]/vertex(src, mode)[iK]), abs(vertex(G, mode)[iK]), G[2]]
        res[label, N] = out
        print(f"{label} N={N}: p = {K[0]/N:.5f} 1/A, eps = {abs(D[iK]):.4f} eV, v/v0 = {out[0]:.4f}")
        print(f"  G_K/G0 = {out[1]:.4f}, G_G/G0 = {out[4]:.4f}; over v/v0: {out[1]/out[0]:.4f}, {out[4]/out[0]:.4f}")
        print(f"  D_K^2 = {out[2]**2/2:.1f}, D_G^2 = {out[5]**2/4:.1f} eV^2/A^2")
        assert out[1] > out[4] > 1 and out[1] > out[0] > 1
        if (label, N) == ('1/r', 240):
            tnn = -(fft2(D)[0, 0]/N**2).real
            bond = -(fft2(D/abs(D))[0, 0]/N**2).real/2
            print(f"  bond order per spin = {bond:.4f}, dressed nn hopping = {tnn:.4f} eV")
            print(f"  K ladder convergence ratio = {out[3]:.3f}, local alpha = {frac*alpha0/out[0]:.4f}")
            wd = []
            for mode in 'KG':
                src = [x+y for x, y in zip(hop_source(g, mode), dV_source(g, mode, D, frac))]
                wd.append(abs(vertex(ladder(g, W, D, mode, src), mode)[iK]))
            assert wd[0] > out[2] and wd[0] > wd[1]
            print(f"  with dV: D_K^2 = {wd[0]**2/2:.1f}, D_G^2 = {wd[1]**2/4:.1f} eV^2/A^2")
            au = (C.physical_constants['Bohr radius'][0]*1e10/C.physical_constants['Hartree energy in eV'][0])**2
            print(f"  D_K^2 without dV = {out[2]**2/2*au:.4f} Ha^2/bohr^2")
gro = lambda lab, j: np.log(res[lab, 240][j]/res[lab, 120][j])
dK, dG = gro('1/r', 1)-gro('1/r', 0), gro('1/r', 4)-gro('1/r', 0)
lat_exp = gro('1/r', 1)/gro('1/r', 0)
assert dK > 0 and abs(dG) < 0.35*dK and 1.5 < lat_exp < 3
assert abs(gro('erfc', 1)) < 0.25*gro('1/r', 1)
print(f"N 120->240, 1/r: dln(G_K/v) = {dK:.4f}, dln(G_G/v) = {dG:.4f}")
print(f"lattice exponent dlnG_K/dlnv = {lat_exp:.3f}")
print(f"N 120->240 dlnG_K: 1/r {gro('1/r', 1):.4f}, erfc {gro('erfc', 1):.4f}")
print("finished without a failed check")
```

It prints:

```
t = 2.7 eV, d = 1.42 A, tp = 4.5 eV/A, r0 = 1.3 A
fraction a = 0.2, erfc omega = 0.2 1/A, e2 = 14.3996 eV A
hbar v0 = 5.7510 eV A = v0 8.7373e+05 m/s
alpha0 = e2/hbar v0 = 2.5039, a*alpha0 = 0.5008
V(0) = 2.2153 eV, V(d) = 1.4959 eV
N=6 mode K dV=False: ladder vs frozen phonon rel. err 9.8e-08
N=6 mode K dV=True: ladder vs frozen phonon rel. err 1.1e-07
N=6 mode G dV=False: ladder vs frozen phonon rel. err 4.9e-08
N=6 mode G dV=True: ladder vs frozen phonon rel. err 5.2e-08
local kernel, A1' u=0.02 A: max|n-1| = 1.1e-15, potential spread 4.2e-15 eV
local kernel, 0.1 eV site potential at K: max|n-1| = 0.0142
random bonds: max|n-1| = 8.9e-16; plus t2=0.2 eV: 2.2e-03
A1' plus t2=0.2 eV: max|n-1| = 1.9e-15
N=960 bare |G_K| = 13.500, |G_G| = 13.483, 3tp = 13.500 eV/A
bare D_K^2 = 91.12, D_G^2 = 45.56 eV^2/A^2
N=960 Re U_k U_k+K = -0.99999, |eps dU/dD| at K = 0.99937
slope/alpha, 1/r tail: G_K 0.5000, G_G 0.2498, v 0.2498
slope/alpha, erfc cut: G_K -0.0000, G_G -0.0000, v -0.0000
slope/alpha, dV source at K: -0.0000; its size at a=1: 0.2106 of bare
kernel constant = 1.386294, 2 ln2 = 1.386294
continuum alpha(UV) = 0.2, l = 20.05: v/v0 = 2.0025, G/G0 = 5.0589
local alpha = 0.0999, exponent = 2.0744, 2+alpha ln2 = 2.0692
Pi hbar v/q = 0.25000, eps_RPA = 4.933, 1/eps_RPA = 0.2027
1/r N=60: p = 0.02838 1/A, eps = 0.2527 eV, v/v0 = 1.5644
  G_K/G0 = 2.1315, G_G/G0 = 1.5189; over v/v0: 1.3625, 0.9709
  D_K^2 = 413.7, D_G^2 = 100.8 eV^2/A^2
1/r N=120: p = 0.01419 1/A, eps = 0.1339 eV, v/v0 = 1.6493
  G_K/G0 = 2.4237, G_G/G0 = 1.6029; over v/v0: 1.4695, 0.9718
  D_K^2 = 535.2, D_G^2 = 114.7 eV^2/A^2
1/r N=240: p = 0.00710 1/A, eps = 0.0706 eV, v/v0 = 1.7350
  G_K/G0 = 2.7401, G_G/G0 = 1.6880; over v/v0: 1.5793, 0.9729
  D_K^2 = 684.1, D_G^2 = 128.5 eV^2/A^2
  bond order per spin = 0.2624, dressed nn hopping = 3.0926 eV
  K ladder convergence ratio = 0.444, local alpha = 0.2886
  with dV: D_K^2 = 741.6, D_G^2 = 139.4 eV^2/A^2
  D_K^2 without dV = 0.2587 Ha^2/bohr^2
erfc N=120: p = 0.01419 1/A, eps = 0.0924 eV, v/v0 = 1.1379
  G_K/G0 = 1.2844, G_G/G0 = 1.1315; over v/v0: 1.1287, 0.9944
  D_K^2 = 150.3, D_G^2 = 57.1 eV^2/A^2
erfc N=240: p = 0.00710 1/A, eps = 0.0463 eV, v/v0 = 1.1377
  G_K/G0 = 1.2861, G_G/G0 = 1.1321; over v/v0: 1.1304, 0.9951
  D_K^2 = 150.7, D_G^2 = 57.8 eV^2/A^2
N 120->240, 1/r: dln(G_K/v) = 0.0720, dln(G_G/v) = 0.0011
lattice exponent dlnG_K/dlnv = 2.421
N 120->240 dlnG_K: 1/r 0.1227, erfc 0.0014
finished without a failed check
```
